# Ellipsoidal coordinates and the eleven separable systems of three-dimensional space

## 1. Premises and conventions

A particle of constant, isotropic effective mass $m^*$ is confined to the ellipsoid

$$\frac{x_1^2}{R_1^2}+\frac{x_2^2}{R_2^2}+\frac{x_3^2}{R_3^2}\le 1,\qquad R_1>R_2>R_3 .$$

The potential energy is zero inside. The wall is hard, which means that the wave function $\psi$ vanishes on the surface. At energy $E$ the Schrödinger equation inside is the Helmholtz equation

$$-\nabla^2\psi=\kappa^2\psi,\qquad \kappa^2=\frac{2m^*E}{\hbar^2}. \tag{1}$$

We seek coordinates in which the wall is a coordinate surface and (1) *separates*: a product of three functions, each of one coordinate, reduces it to three ordinary differential equations.

Momentum and angular momentum are written without the factor $\hbar$, as $\mathbf p=-\mathrm i\nabla$ and $\mathbf L=\mathbf x\times\mathbf p$. Their six components generate the translations and rotations of space, which form the Euclidean group E(3). We write $[X,Y]=XY-YX$ and $\{X,Y\}=XY+YX$. The indices $k,m,n$ label Cartesian axes and $i,j,l$ label the new coordinates. When members of one of these triples appear together in a coefficient, they take different values from 1, 2, 3.

## 2. Three roots as coordinates

Choose three constants $a_1<a_2<a_3$ with the dimension of length squared. For a point with no $x_k$ equal to zero, consider the equation

$$F(\lambda)\equiv\sum_k\frac{x_k^2}{\lambda-a_k}=1 \tag{2}$$

for the unknown $\lambda$. Each term has a negative derivative, so $F$ decreases between its poles. It is negative below $a_1$. It falls from $+\infty$ to $-\infty$ between $a_1$ and $a_2$, and again between $a_2$ and $a_3$. Above $a_3$ it falls from $+\infty$ to zero. Equation (2) therefore has three roots, ordered as

$$a_1<\lambda_1<a_2<\lambda_2<a_3<\lambda_3 . \tag{3}$$

These roots are the **ellipsoidal coordinates** of the point. On a surface of constant $\lambda_3$ all three denominators in (2) are positive, so the surface is an ellipsoid. Constant $\lambda_2$ makes one denominator negative and gives a hyperboloid of one sheet. Constant $\lambda_1$ makes two negative and gives a hyperboloid of two sheets.

To recover the Cartesian coordinates, define two cubics,

$$P(\lambda)=\prod_k(\lambda-a_k),\qquad Q(\lambda)=\prod_i(\lambda-\lambda_i).$$

The product $P(1-F)$ is a cubic with leading coefficient 1 that vanishes at the three roots. It must equal $Q$, so

$$1-\sum_k\frac{x_k^2}{\lambda-a_k}=\frac{Q(\lambda)}{P(\lambda)} . \tag{4}$$

Multiply (4) by $\lambda-a_k$ and let $\lambda\to a_k$. With a prime for the derivative,

$$x_k^2=-\frac{Q(a_k)}{P'(a_k)}=\frac{(\lambda_1-a_k)(\lambda_2-a_k)(\lambda_3-a_k)}{(a_k-a_m)(a_k-a_n)} . \tag{5}$$

The ordering (3) makes the right side positive for each $k$. Every triple obeying (3) thus belongs to one point in each octant.

The coordinates fit the wall if we choose

$$a_k=R_1^2-R_k^2 . \tag{6}$$

At $\lambda=R_1^2$ the denominators in (2) then equal $R_k^2$. The wall is the surface $\lambda_3=R_1^2$, and the interior has $\lambda_3<R_1^2$.

## 3. Orthogonality and scale factors

The logarithmic derivative of (5) gives the tangent vector of each coordinate line:

$$\frac{\partial x_k}{\partial\lambda_i}=\frac{x_k}{2(\lambda_i-a_k)} . \tag{7}$$

For two different coordinates, partial fractions reduce the scalar product of the tangent vectors to

$$\frac14\sum_k\frac{x_k^2}{(\lambda_i-a_k)(\lambda_j-a_k)}=\frac{F(\lambda_i)-F(\lambda_j)}{4(\lambda_j-\lambda_i)}=0,$$

because $F=1$ at both roots. The coordinates are orthogonal, and the line element is $ds^2=\sum_i h_i^2\,d\lambda_i^2$. The scale factor $h_i$ is the length of the vector (7), so $h_i^2=-F'(\lambda_i)/4$.

Now differentiate (4) and set $\lambda=\lambda_i$. Since $Q(\lambda_i)=0$, the result is $-F'(\lambda_i)=Q'(\lambda_i)/P(\lambda_i)$. Hence

$$h_i^2=\frac{Q'(\lambda_i)}{4P(\lambda_i)}=\frac{(\lambda_i-\lambda_j)(\lambda_i-\lambda_l)}{4\prod_k(\lambda_i-a_k)} . \tag{8}$$

Numerator and denominator are both positive for $i=1,3$ and both negative for $i=2$, so each $h_i^2$ is positive.

## 4. The Laplacian

In orthogonal coordinates with volume factor $J=h_1h_2h_3$, and with $\partial_i=\partial/\partial\lambda_i$, the Laplacian is

$$\nabla^2=\frac1J\sum_i\partial_i\,\frac{J}{h_i^2}\,\partial_i . \tag{9}$$

Multiplying the three expressions (8) gives

$$J=\frac{\Delta}{8\sqrt{|P(\lambda_1)P(\lambda_2)P(\lambda_3)|}},\qquad \Delta=(\lambda_2-\lambda_1)(\lambda_3-\lambda_1)(\lambda_3-\lambda_2).$$

The two factors of $\Delta$ that contain $\lambda_i$ are, up to sign, those of $Q'(\lambda_i)$, and they cancel in $J/h_i^2$. That ratio is therefore $\sqrt{|P(\lambda_i)|}$ times a factor independent of $\lambda_i$. This factor passes through $\partial_i$, and the $i$th term of (9) becomes $h_i^{-2}[\partial_i^2+(P'/2P)\,\partial_i]$, with $P$ and $P'$ taken at $\lambda_i$. Inserting (8),

$$\nabla^2=\sum_i\frac{D_i}{Q'(\lambda_i)},\qquad D_i=4P(\lambda_i)\,\partial_i^2+2P'(\lambda_i)\,\partial_i . \tag{10}$$

Each $D_i$ involves a single coordinate, and the three have the same form. The remaining coupling sits in the weights $1/Q'(\lambda_i)$.

## 5. The Stäckel matrix and separation

These weights are the ones of Lagrange interpolation. The quadratic in an auxiliary variable $z$ that takes the values $u_i$ at the points $z=\lambda_i$ is

$$q(z)=\sum_i u_i\,\frac{(z-\lambda_j)(z-\lambda_l)}{Q'(\lambda_i)} . \tag{11}$$

Write it as $q=q_0z^2-q_1z+q_2$. The conditions $q(\lambda_i)=u_i$ then read $u_i=\sum_rV_{ir}q_r$, with columns numbered $r=0,1,2$ and

$$V=\begin{pmatrix}\lambda_1^2&-\lambda_1&1\\ \lambda_2^2&-\lambda_2&1\\ \lambda_3^2&-\lambda_3&1\end{pmatrix},\qquad \det V=\Delta>0 .$$

This is a Vandermonde matrix up to the order and sign of its columns. Comparing powers of $z$ in (11) gives its inverse:

$$(V^{-1})_{0i}=\frac1{Q'(\lambda_i)},\quad (V^{-1})_{1i}=\frac{\lambda_j+\lambda_l}{Q'(\lambda_i)},\quad (V^{-1})_{2i}=\frac{\lambda_j\lambda_l}{Q'(\lambda_i)} . \tag{12}$$

A **Stäckel matrix** of an orthogonal coordinate system is an invertible matrix whose $i$th row depends on the $i$th coordinate alone and whose inverse has the quantities $1/h_i^2$ as its top row. The matrix

$$S_{ir}=\frac{V_{ir}}{4P(\lambda_i)} \tag{13}$$

has the first property by construction. It has the second because $(S^{-1})_{0i}=4P(\lambda_i)/Q'(\lambda_i)=1/h_i^2$ by (12) and (8).

Now insert the product $\psi=\Lambda_1(\lambda_1)\Lambda_2(\lambda_2)\Lambda_3(\lambda_3)$ into (1), and set $u_i=-D_i\Lambda_i/\Lambda_i$, a function of $\lambda_i$ alone. By (10),

$$\sum_i\frac{u_i(\lambda_i)}{Q'(\lambda_i)}=\kappa^2 .$$

By (12), this says that the interpolating quadratic has the leading coefficient $q_0=\kappa^2$. A quadratic with a known leading coefficient is fixed by two of its points. Those at $\lambda_2$ and $\lambda_3$ suffice, so $q$ does not change when $\lambda_1$ varies. The same argument holds for $\lambda_2$ and $\lambda_3$. Thus $q_1=\mu$ and $q_2=\nu$ are constants, and all three factors obey one equation,

$$4P(\lambda)\Lambda''+2P'(\lambda)\Lambda'+(\kappa^2\lambda^2-\mu\lambda+\nu)\Lambda=0, \tag{14}$$

each on its own interval in (3). This is the **ellipsoidal wave equation**. Conversely, any three solutions of (14) with common values of $\kappa^2,\mu,\nu$ give $q_0=\kappa^2$, so their product solves (1). The separation constant $\mu$ is dimensionless, and $\nu$ has the dimension of length squared.

## 6. The commuting operators

### The separation constants as eigenvalues

Define three operators by

$$K_r=-\sum_i(V^{-1})_{ri}D_i,\qquad\text{so that}\qquad -D_i=\sum_rV_{ir}K_r . \tag{15}$$

By (10) and (12), $K_0=-\nabla^2=\mathbf p^2$. For a product solution, (14) states that $-D_i\psi=(V_{i0}\kappa^2+V_{i1}\mu+V_{i2}\nu)\psi$. Multiplication by $V^{-1}$ gives

$$K_0\psi=\kappa^2\psi,\qquad K_1\psi=\mu\psi,\qquad K_2\psi=\nu\psi .$$

To see that the operators commute, take $i\ne j$. Then $D_j$ commutes with $V_{ir}$, which depends on $\lambda_i$ alone, and using (15) twice gives

$$D_jD_i=-\sum_rV_{ir}D_jK_r=\sum_{r,s}V_{ir}V_{js}K_sK_r .$$

The operators $D_i$ and $D_j$ act on different variables and commute. Subtracting the two orders leaves

$$\sum_{r,s}V_{ir}V_{js}[K_r,K_s]=0 .$$

This also holds for $i=j$, since the commutator is antisymmetric in $r$ and $s$. Applying $V^{-1}$ to both indices yields $[K_r,K_s]=0$.

### Cartesian form

Collect the three operators in one polynomial. By (12),

$$K(z)=z^2K_0-zK_1+K_2=-\sum_i(z-\lambda_j)(z-\lambda_l)\frac{D_i}{Q'(\lambda_i)} . \tag{16}$$

Introduce the symmetric matrix $M=\mathrm{diag}(a_1,a_2,a_3)+\mathbf x\mathbf x^{\mathsf T}$. The vector with components $w_k=x_k/(\lambda_i-a_k)$ has $\mathbf x\cdot\mathbf w=1$ by (2), so

$$(M\mathbf w)_k=a_kw_k+x_k=\lambda_iw_k .$$

The ellipsoidal coordinates are thus the eigenvalues of $M$, and by (7) the eigenvectors point along the coordinate lines.

Let $T$ be the adjugate (the transposed matrix of cofactors) of $z-M$. It has the same eigenvectors, with eigenvalues $(z-\lambda_j)(z-\lambda_l)$. The operator $\nabla\cdot T\nabla$ is therefore (9) with this eigenvalue inserted between the derivatives of the $i$th term. The eigenvalue does not contain $\lambda_i$ and can be moved to the front. Comparison with (16) gives $K(z)=-\nabla\cdot T\nabla$.

In Cartesian components, with $b_k=z-a_k$, the cofactors are

$$T_{kk}=b_mb_n-b_mx_n^2-b_nx_m^2,\qquad T_{km}=b_nx_kx_m .$$

With the unit vectors $\mathbf e_k$ and the rotation fields $\mathbf v_k=\mathbf e_k\times\mathbf x$, these combine into

$$T=\sum_k\left(b_mb_n\,\mathbf e_k\mathbf e_k^{\mathsf T}-b_k\,\mathbf v_k\mathbf v_k^{\mathsf T}\right).$$

Each $\mathbf v_k$ has zero divergence, and $L_k=-\mathrm i\,\mathbf v_k\cdot\nabla$. Hence $-\nabla\cdot\mathbf v_k\mathbf v_k^{\mathsf T}\nabla=L_k^2$, and $K(z)=\sum_k(b_mb_np_k^2-b_kL_k^2)$. Reading off the powers of $z$,

$$K_1=\mathbf L^2+\sum_k(a_m+a_n)\,p_k^2,\qquad K_2=\sum_k\left(a_kL_k^2+a_ma_n\,p_k^2\right). \tag{17}$$

Both are of second order in the generators of E(3). They commute with each other and with $K_0$, and this pair labels the ellipsoidal system.

## 7. The other ten systems as limits

Three rules govern the limits. First, adding one constant to all $a_k$ and to $\lambda$ leaves (2) unchanged, so we set $(a_1,a_2,a_3)=(0,\alpha,\beta)$. Second, an invertible linear recombination of the pair, with any multiples of $K_0$ added, has the same joint eigenfunctions with $K_0$ and labels the same system. Third, a commutator depends continuously on the coefficients of the operators, so a finite limit of a commuting pair commutes.

We use the combinations

$$A=K_1-(\alpha+\beta)K_0=\mathbf L^2-\alpha p_2^2-\beta p_3^2,$$

$$B=K_2=\alpha L_2^2+\beta L_3^2+\alpha\beta p_1^2,$$

$$C=\alpha A+\alpha\beta K_0-B=\alpha L_1^2-(\beta-\alpha)(L_3^2-\alpha p_2^2).$$

Either $(A,B)$ or $(A,C)$ serves as the pair. Below, $f$ and $d$ are positive lengths.

### Merging constants

**Prolate spheroidal.** Put $\alpha=f^2$ and let $\beta\to\alpha$. The roots $\lambda_1$ and $\lambda_3$ describe surfaces of revolution about the $x_1$ axis. The root $\lambda_2$ is trapped between the merging constants, so we rescale it as $\lambda_2=\alpha+(\beta-\alpha)t$. Multiplying (2) by $\beta-\alpha$ and taking the limit gives

$$\frac{x_2^2}{t}+\frac{x_3^2}{t-1}=0 .$$

These are planes through the axis, with $t=\cos^2\varphi$ for the azimuth $\varphi$ measured from the $x_2$ axis. The operators become $A\to\mathbf L^2-f^2(p_2^2+p_3^2)$ and $C/\alpha\to L_1^2$.

**Oblate spheroidal.** Put $\beta=f^2$ and let $\alpha\to0$. The trapped root $\lambda_1=\alpha t$ gives the azimuth about the $x_3$ axis in the same way. Here $A\to\mathbf L^2-f^2p_3^2$ and $B/\beta\to L_3^2$.

**Conical.** Put $\alpha=\eta\beta$ with fixed $0<\eta<1$, and let $\beta\to0$. Then $\lambda_3\to|\mathbf x|^2$, which gives spheres. The other two roots, written as $\lambda=\beta t$, give the elliptic cones

$$\frac{x_1^2}{t}+\frac{x_2^2}{t-\eta}+\frac{x_3^2}{t-1}=0 .$$

The pair is $A\to\mathbf L^2$ and $B/\beta\to L_3^2+\eta L_2^2$.

**Spherical.** Let $\eta\to0$ in the conical system. One family of cones becomes circular, and the trapped root gives the azimuth. The pair is $\mathbf L^2$ and $L_3^2$.

### Sending constants to infinity

**Elliptic cylindrical.** Put $\alpha=f^2$ and let $\beta\to\infty$. Then $\lambda_3-\beta\to x_3^2$, which gives parallel planes. For the two finite roots the last term of (2) drops out, leaving the confocal ellipses and hyperbolas

$$\frac{x_1^2}{\lambda}+\frac{x_2^2}{\lambda-f^2}=1,$$

with foci at $x_1=\pm f$. The pair is $-A/\beta\to p_3^2$ and $B/\beta\to L_3^2+f^2p_1^2$.

**Circular cylindrical.** Let $f\to0$ in the elliptic cylindrical system. The ellipses become circles, the trapped root gives the azimuth, and the second operator becomes $L_3^2$.

**Cartesian.** Let $f\to\infty$ instead. Then $\lambda_1\to x_1^2$ and $\lambda_2-f^2\to x_2^2$. The second operator, divided by $f^2$, becomes $p_1^2$.

### Following a focus to infinity

Move the origin to the point $x_1=f$ by the replacement $x_1\to x_1+f$. It leaves $\mathbf p$ and $L_1$ unchanged and sends $L_2\to L_2-fp_3$ and $L_3\to L_3+fp_2$.

**Paraboloidal.** Put $\alpha=f^2$, $\beta=f^2+fd$ and $\lambda=f^2+ft$. The first term of (2) is now $1+(2x_1-t)/f+O(f^{-2})$. Subtract 1 from both sides, multiply by $f$ and let $f\to\infty$. The result is the family of paraboloids

$$\frac{x_2^2}{t}+\frac{x_3^2}{t-d}=t-2x_1 .$$

Before the limit, the shifted operators are

$$A=\mathbf L^2+f\left(\{L_3,p_2\}-\{L_2,p_3\}-d\,p_3^2\right),$$

$$C=f^2\left(L_1^2-d\,\{L_3,p_2\}\right)-fd\,L_3^2 .$$

The limits of $A/f$ and $C/f^2$ are the two expressions in round brackets.

**Rotational parabolic.** Let $d\to0$ in the paraboloidal system. The paraboloids become surfaces of revolution, the root trapped between $0$ and $d$ gives the azimuth, and the terms in $d$ leave the pair.

**Parabolic cylindrical.** Make the same shift in the elliptic cylindrical system. With $\lambda=f^2+ft$ and $f\to\infty$, its curves become the parabolas $x_2^2/t=t-2x_1$. Its second operator is shifted to

$$L_3^2+f\{L_3,p_2\}+f^2(K_0-p_3^2).$$

The last term is a combination of $K_0$ and the first operator, so it can be removed. Division by $f$ then leaves $\{L_3,p_2\}$ in the limit.

### The eleven pairs

| System | First operator | Second operator |
|---|---|---|
| Ellipsoidal | $\mathbf L^2-\alpha p_2^2-\beta p_3^2$ | $\alpha L_2^2+\beta L_3^2+\alpha\beta p_1^2$ |
| Prolate spheroidal | $\mathbf L^2-f^2(p_2^2+p_3^2)$ | $L_1^2$ |
| Oblate spheroidal | $\mathbf L^2-f^2p_3^2$ | $L_3^2$ |
| Conical | $\mathbf L^2$ | $L_3^2+\eta L_2^2$ |
| Spherical | $\mathbf L^2$ | $L_3^2$ |
| Elliptic cylindrical | $p_3^2$ | $L_3^2+f^2p_1^2$ |
| Circular cylindrical | $p_3^2$ | $L_3^2$ |
| Cartesian | $p_3^2$ | $p_1^2$ |
| Paraboloidal | $\{L_3,p_2\}-\{L_2,p_3\}-d\,p_3^2$ | $L_1^2-d\,\{L_3,p_2\}$ |
| Rotational parabolic | $\{L_3,p_2\}-\{L_2,p_3\}$ | $L_1^2$ |
| Parabolic cylindrical | $p_3^2$ | $\{L_3,p_2\}$ |

Eisenhart's theorem states that the Helmholtz equation in real three-dimensional Euclidean space separates as a plain product in eleven types of orthogonal coordinates. Systems that differ by a rigid motion, a relabelling of coordinate surfaces or the values of their parameters count as one type. We have constructed eleven types, so the table is complete.

## 8. Bound states inside the hard wall

Return to the triaxial case with the choice (6). Equation (14) has regular singular points at the three $a_k$. Inserting $\Lambda\sim|\lambda-a_k|^\gamma$ gives $4\gamma(\gamma-1)+2\gamma=0$, so the exponent is $0$ or $1/2$.

The ellipsoid is symmetric under each reflection $x_k\to-x_k$, so the states can be chosen even or odd in each $x_k$. By (5), $x_k^2$ is a constant multiple of $\prod_i|\lambda_i-a_k|$. Near a point of the plane $x_k=0$ where a single root equals $a_k$, the other two factors are nonzero, so the distance of that root from $a_k$ grows as $x_k^2$. A smooth even state therefore takes the exponent $0$ at $a_k$, and an odd state takes $1/2$. This gives eight parity classes.

We take the class that is even in all three coordinates. The factors $\Lambda_1$ and $\Lambda_2$ both have exponent $0$ at $a_2$, so they are multiples of the same analytic solution. The same holds for $\Lambda_2$ and $\Lambda_3$ at $a_3$. Up to normalisation, the three factors are then a single function $\Lambda$. It is analytic at all three singular points and hence in the whole finite plane.

Conversely, such a function gives

$$\psi=\Lambda(\lambda_1)\Lambda(\lambda_2)\Lambda(\lambda_3)=\det\Lambda(M).$$

This is smooth everywhere, including the coordinate planes, because the entries of $M$ are polynomials in $\mathbf x$.

Three conditions now determine $\kappa^2$, $\mu$ and $\nu$. The solution that is analytic at $a_1=0$ must also be analytic at $\alpha$, must be analytic at $\beta$, and must vanish at the wall.

To impose them, write $\Lambda=\sum_{n\ge0}c_n\lambda^n$ with $c_0=1$, where $n$ now counts powers. Use $P=\lambda^3-(\alpha+\beta)\lambda^2+\alpha\beta\lambda$ in (14). The coefficient of $\lambda^n$ gives

$$2\alpha\beta(n+1)(2n+1)\,c_{n+1}+\left[\nu-4(\alpha+\beta)n^2\right]c_n+\left[2(n-1)(2n-1)-\mu\right]c_{n-1}+\kappa^2c_{n-2}=0, \tag{18}$$

with $c_{-1}=c_{-2}=0$. The wall condition is

$$\sum_nc_nR_1^{2n}=0 . \tag{19}$$

For computation we replace the series by a polynomial of degree $N$, which is analytic at $\alpha$ and $\beta$ by construction. Equation (18) for $n=0,\dots,N+1$, together with (19), gives $N+3$ equations for the unknowns $c_1,\dots,c_N,\kappa^2,\mu,\nu$. The resulting polynomial satisfies (14) apart from the single leftover term $\kappa^2c_N\lambda^{N+2}$.

## 9. Numerical illustration: a model CdSe nanocrystal

Take a hard-wall nanocrystal with semiaxes $R_1$ = 4 nm, $R_2$ = 3 nm and $R_3$ = 2 nm. By (6), $\alpha$ = 7 nm² and $\beta$ = 12 nm², and the wall lies at $\lambda_3$ = 16 nm².

Solving (18) and (19) by Newton's method with $N=12$ gives the following solution.

| Operator | Eigenvalue | Value |
|---|---|---|
| $K_0$ | $\kappa^2$ | 1.37428 nm⁻² |
| $K_1$ | $\mu$ | 15.009 |
| $K_2$ | $\nu$ | 23.797 nm² |

At the wall, the leftover term is 3.5 × 10⁻⁹ times the constant term $\nu c_0$ of (14).

Re-expanded in powers of $R_1^2-\lambda$, the polynomial has positive coefficients from the first power on. It therefore has no zero below the wall, and $\psi$ has no node inside the nanocrystal. On a connected domain a nodeless hard-wall eigenfunction is the ground state, which identifies this solution.

The Rayleigh–Ritz principle gives an independent check in Cartesian coordinates. The minimum of $\int|\nabla\psi|^2\,dV/\int\psi^2\,dV$ over trial functions that vanish on the wall is an upper bound on the lowest $\kappa^2$. We use the ten functions formed by multiplying $1-\sum_kx_k^2/R_k^2$ by the monomials of degree at most two in $x_1^2,x_2^2,x_3^2$. Their best combination gives 1.37429 nm⁻², which lies above the separated result by a relative amount of 1.1 × 10⁻⁵.

The value of $\kappa^2$ is set by the geometry, and masses enter through $E=\hbar^2\kappa^2/2m^*$. For the model we assume an electron mass of 0.1 and a hole mass of 0.5 free-electron masses, with the same hard wall for both particles and no interaction between them. The confinement energies are then 0.524 eV for the electron and 0.105 eV for the hole. Adding the compiled band gap of wurtzite CdSe, 1.732 eV (Abedi 2022), puts the model's lowest electron–hole pair energy at 2.36 eV.

To isolate the effect of shape, take a sphere of the same volume, with radius $R=(R_1R_2R_3)^{1/3}$ = 2.88 nm. Its ground state is $\sin(\pi|\mathbf x|/R)/|\mathbf x|$, with $\kappa^2=\pi^2/R^2$ = 1.186 nm⁻². The triaxial shape thus raises each confinement energy by 15.9 %, whatever the mass. With the assumed masses, it raises the model's pair energy by 86.0 meV.